# Spin-orbit splitting of the p-like valence-band edge: a numerical check

```python
# Result under test: in six p-like states (X, Y, Z times spin) the coupling
# lambda L.S has a quartet at +lambda/2 and a doublet at -lambda, so the
# quartet lies 3 lambda/2 above the doublet when lambda > 0.
# L, S: orbital and spin matrices in units of hbar; lam: coupling energy (eV).
# A = grad V x p is the orbital vector in the microscopic spin-orbit term;
# a is the number in A = a L.  D: energy of one orbital relative to the others.
# g1, g2, g3: dimensionless constants of the k^2 terms of the valence bands.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq

coords = sp.symbols("x y z", real=True)

# --- L from its definition as a differential operator acting on x, y, z
L_sym = []
for k in range(3):
    i, j = (k + 1) % 3, (k + 2) % 3
    mat = sp.zeros(3, 3)
    for b in range(3):
        image = -sp.I * (coords[i] * sp.diff(coords[b], coords[j])
                         - coords[j] * sp.diff(coords[b], coords[i]))
        for row in range(3):
            mat[row, b] = sp.diff(image, coords[row])
    L_sym.append(mat)
half = sp.Rational(1, 2)
S_sym = [half * sp.Matrix([[0, 1], [1, 0]]),
         half * sp.Matrix([[0, -sp.I], [sp.I, 0]]),
         half * sp.Matrix([[1, 0], [0, -1]])]
L = [np.array(m.tolist(), dtype=complex) for m in L_sym]
S = [np.array(m.tolist(), dtype=complex) for m in S_sym]
K = sum(np.kron(L[k], S[k]) for k in range(3))

# --- symbolic spectrum of L.S
K_sym = sp.zeros(6, 6)
for k in range(3):
    for r in range(6):
        for c in range(6):
            K_sym[r, c] += L_sym[k][r // 2, c // 2] * S_sym[k][r % 2, c % 2]
t = sp.symbols("t")
poly = K_sym.charpoly(t).as_expr()
assert sp.expand(poly - (t - half)**4 * (t + 1)**2) == 0
kappa, vectors = np.linalg.eigh(K)
assert np.allclose(kappa, [-1, -1, .5, .5, .5, .5])

# --- total angular momentum of the eigenstates
J = [np.kron(L[k], np.eye(2)) + np.kron(np.eye(3), S[k]) for k in range(3)]
J2 = sum(m @ m for m in J)
for n, j in enumerate([.5, .5, 1.5, 1.5, 1.5, 1.5]):
    assert np.allclose(J2 @ vectors[:, n], j * (j + 1) * vectors[:, n])

# --- blocks and explicit states
orbital = {1: -np.array([1, 1j, 0]) / np.sqrt(2), 0: np.array([0, 0, 1]),
           -1: np.array([1, -1j, 0]) / np.sqrt(2)}
up, down = np.array([1, 0]), np.array([0, 1])
block_expected = np.array([[-.5, 1 / np.sqrt(2)], [1 / np.sqrt(2), 0]])
for m, s_first, s_second in ((1, down, up), (-1, up, down)):
    first, second = np.kron(orbital[m], s_first), np.kron(orbital[0], s_second)
    basis = np.column_stack([first, second])
    block = basis.conj().T @ K @ basis
    assert np.allclose(block, block_expected)
    assert np.allclose(K @ basis, basis @ block)  # the pair is closed
    doublet = np.sqrt(2 / 3) * first - np.sqrt(1 / 3) * second
    partner = np.sqrt(1 / 3) * first + np.sqrt(2 / 3) * second
    assert np.allclose(K @ doublet, -doublet)
    assert np.allclose(K @ partner, partner / 2)
    stretched = np.kron(orbital[m], s_second)
    assert np.allclose(K @ stretched, stretched / 2)


def orbital_shares(state):
    return (abs(state.reshape(3, 2))**2).sum(axis=1)


share_doublet, share_partner = orbital_shares(doublet), orbital_shares(partner)
assert np.allclose(share_doublet, 1 / 3)
assert np.allclose(share_partner, [1 / 6, 1 / 6, 2 / 3])

# --- microscopic origin: matrix elements of grad V x p by quadrature
nodes, weights = np.polynomial.hermite.hermgauss(12)
grid = np.meshgrid(nodes, nodes, nodes, indexing="ij")
W = np.einsum("i,j,k->ijk", weights, weights, weights)


def on_grid(expr):
    return sp.lambdify(coords, expr, "numpy")(*grid) * np.ones_like(W)


def vector_A(potential, polynomials):
    """Orbitals are polynomial * exp(-r^2/2); the weight exp(-r^2) is in W."""
    f = [on_grid(p) for p in polynomials]
    df = [[on_grid(sp.diff(p, q) - q * p) for q in coords] for p in polynomials]
    dV = [on_grid(sp.diff(potential, q)) for q in coords]
    overlap = np.array([[np.sum(W * u * v) for v in f] for u in f])
    assert np.allclose(overlap, overlap[0, 0] * np.eye(3))
    result = []
    for k in range(3):
        i, j = (k + 1) % 3, (k + 2) % 3
        result.append(np.array([[-1j * np.sum(
            W * f[r] * (dV[i] * df[c][j] - dV[j] * df[c][i]))
            for c in range(3)] for r in range(3)]) / overlap[0, 0])
    return result


x, y, z = coords
V_sphere = (x**2 + y**2 + z**2) / 2
V_cubic = V_sphere + 0.1 * (x**4 + y**4 + z**4) + 0.3 * x * y * z
p_cubic = [(x + 0.4*y*z) * (1 + 0.2*x**2), (y + 0.4*z*x) * (1 + 0.2*y**2),
           (z + 0.4*x*y) * (1 + 0.2*z**2)]
A_sphere = vector_A(V_sphere, list(coords))
assert np.allclose(A_sphere, L)  # here V'/r = 1 everywhere, so a = 1
A_cubic = vector_A(V_cubic, p_cubic)
a_cubic = (1j * A_cubic[2][0, 1]).real
assert a_cubic > 0
assert np.allclose(A_cubic, a_cubic * np.array(L))
e_cubic = np.linalg.eigvalsh(sum(np.kron(A_cubic[k], S[k]) for k in range(3)))
ratio_cubic = (e_cubic[2:].mean() - e_cubic[:2].mean()) / a_cubic
assert np.ptp(e_cubic[2:]) < 1e-9 and abs(ratio_cubic - 1.5) < 1e-9
A_tetra = vector_A(V_cubic + 0.5 * z**2, p_cubic)
e_tetra = np.linalg.eigvalsh(sum(np.kron(A_tetra[k], S[k]) for k in range(3)))
spread_tetra = np.ptp(e_tetra[2:])
assert spread_tetra > 0.01  # without cubic symmetry the quartet splits

# --- effects outside the model
hb2 = const.hbar**2 / (2 * const.m_e) / const.e * 1e18  # eV nm^2
temperature = 300.0
kT = const.k * temperature / const.e
P_doublet = (np.eye(6) - 2 * K) / 3
assert np.allclose(P_doublet @ P_doublet, P_doublet)


def six_band(lam, g, k):
    g1, g2, g3 = g
    squares = np.diag(k**2)
    orb = -hb2 * ((g1 - 2*g2) * (k @ k) * np.eye(3) + 6*g2 * squares
                  + 6*g3 * (np.outer(k, k) - squares))
    return np.kron(orb, np.eye(2)) + lam * K


def shifted_levels(lam, D):
    root = np.sqrt((D + lam / 2)**2 + 2 * lam**2)
    return np.sort(np.repeat([lam/2, (D - lam/2 + root)/2,
                              (D - lam/2 - root)/2], 2))


def thermal_share(lam, g, direction, index):
    """Doublet share of a hole state lying kT from the band edge."""
    unit = np.array(direction) / np.linalg.norm(direction)

    def miss(q):
        return lam/2 - np.linalg.eigvalsh(six_band(lam, g, q*unit))[index] - kT
    q = brentq(miss, 1e-6, 8.0)
    vec = np.linalg.eigh(six_band(lam, g, q * unit))[1][:, index:index + 2]
    return np.trace(vec.conj().T @ P_doublet @ vec).real / 2


b_def, e_par, e_perp = -2.0, -0.010, 0.008
D_strain = 3 * b_def * (e_perp - e_par)
E_remote = 10.0
print(f"L.S eigenvalues: {np.round(kappa, 6)}")
print(f"X,Y,Z shares, doublet state: {np.round(share_doublet, 4)}")
print(f"X,Y,Z shares, quartet state |m_j|=1/2: {np.round(share_partner, 4)}")
print(f"cubic test potential: a = {a_cubic:.4f} a.u.")
print(f"cubic test potential: splitting / a = {ratio_cubic:.6f}")
print(f"tetragonal test potential: quartet spread = {spread_tetra:.4f} a.u.")
print(f"temperature = {temperature:.0f} K, kT = {1e3*kT:.2f} meV")
print(f"strain: b = {b_def} eV, in-plane {100*e_par:.1f} %, "
      f"normal {100*e_perp:.1f} %")
print(f"strain shift of Z relative to X,Y: D = {1e3*D_strain:.1f} meV")
print(f"remote p-like set at {E_remote:.0f} eV, coupling taken equal to lambda")

materials = {"Si-like": (0.03, (4.3, 0.3, 1.4)),
             "Ge-like": (0.20, (13.0, 4.0, 5.5))}
for name, (lam, g) in materials.items():
    levels = np.linalg.eigvalsh(lam * K)
    gap = levels[-1] - levels[0]
    assert np.isclose(gap, 1.5 * lam)
    for direction, gamma in (((0, 0, 1), g[1]), ((1, 1, 1), g[2])):
        k = 0.5 * np.array(direction) / np.linalg.norm(direction)
        common = -hb2 * (g[0] - 2 * gamma) * (k @ k)
        D_k = -6 * gamma * hb2 * (k @ k)
        assert np.allclose(np.linalg.eigvalsh(six_band(lam, g, k)),
                           common + shifted_levels(lam, D_k))
    strained = np.linalg.eigvalsh(
        lam * K + np.kron(np.diag([0, 0, D_strain]), np.eye(2)))
    assert np.allclose(strained, shifted_levels(lam, D_strain))
    remote = np.block([[lam * K, lam * K],
                       [lam * K, lam * K + E_remote * np.eye(6)]])
    lower = np.linalg.eigvalsh(remote)[:6]
    change = lower[5] - lower[0] - gap
    assert np.isclose(change, 3 * lam**2 / (4 * E_remote), rtol=0.01)
    dilute = np.exp(-gap / kT)
    at_edge = 2 / (np.exp(gap / kT) + 1)
    print(f"{name}: lambda = {1e3*lam:.1f} meV, g1,g2,g3 = {g}")
    print(f"  quartet {1e3*levels[-1]:.1f} meV, doublet {1e3*levels[0]:.1f} meV")
    print(f"  splitting = {1e3*gap:.1f} meV = {gap/kT:.2f} kT")
    print(f"  hole occupation doublet/quartet, dilute: {dilute:.3g}")
    print(f"  same ratio, Fermi level at the edge: {at_edge:.3g}")
    for direction in ((0, 0, 1), (1, 1, 0), (1, 1, 1)):
        top = thermal_share(lam, g, direction, 4)
        second = thermal_share(lam, g, direction, 2)
        label = "".join(str(d) for d in direction)
        print(f"  doublet share at kT, [{label}]: upper band "
              f"{100*abs(top):.2f} %, second band {100*second:.2f} %")
    print(f"  strained: second level {1e3*(strained[5]-strained[2]):.1f} meV, "
          f"third {1e3*(strained[5]-strained[0]):.1f} meV below top")
    print(f"  change of splitting by remote set: {1e3*change:.3f} meV")

print("ALL CHECKS PASSED")
```

It prints:

```
L.S eigenvalues: [-1.  -1.   0.5  0.5  0.5  0.5]
X,Y,Z shares, doublet state: [0.3333 0.3333 0.3333]
X,Y,Z shares, quartet state |m_j|=1/2: [0.1667 0.1667 0.6667]
cubic test potential: a = 1.4915 a.u.
cubic test potential: splitting / a = 1.500000
tetragonal test potential: quartet spread = 0.2916 a.u.
temperature = 300 K, kT = 25.85 meV
strain: b = -2.0 eV, in-plane -1.0 %, normal 0.8 %
strain shift of Z relative to X,Y: D = -108.0 meV
remote p-like set at 10 eV, coupling taken equal to lambda
Si-like: lambda = 30.0 meV, g1,g2,g3 = (4.3, 0.3, 1.4)
  quartet 15.0 meV, doublet -30.0 meV
  splitting = 45.0 meV = 1.74 kT
  hole occupation doublet/quartet, dilute: 0.175
  same ratio, Fermi level at the edge: 0.298
  doublet share at kT, [001]: upper band 0.00 %, second band 1.15 %
  doublet share at kT, [110]: upper band 22.44 %, second band 7.93 %
  doublet share at kT, [111]: upper band 0.00 %, second band 19.17 %
  strained: second level 25.4 meV, third 127.6 meV below top
  change of splitting by remote set: 0.067 meV
Ge-like: lambda = 200.0 meV, g1,g2,g3 = (13.0, 4.0, 5.5)
  quartet 100.0 meV, doublet -200.0 meV
  splitting = 300.0 meV = 11.60 kT
  hole occupation doublet/quartet, dilute: 9.12e-06
  same ratio, Fermi level at the edge: 1.82e-05
  doublet share at kT, [001]: upper band 0.00 %, second band 0.24 %
  doublet share at kT, [110]: upper band 0.91 %, second band 0.32 %
  doublet share at kT, [111]: upper band 0.00 %, second band 0.36 %
  strained: second level 62.5 meV, third 345.5 meV below top
  change of splitting by remote set: 2.999 meV
ALL CHECKS PASSED
```
